# A failing check and its repair

Subject: Why an oversized grain does not outrun a coarsening matrix.

```python
"""
Result under test: in Hillert's steady-state mean-field grain growth an isolated
oversized grain with ordinary boundaries grows, but its relative radius u = R/Rc
decreases toward 2.
  R   grain radius            Rc  critical radius (common to all grains)
  k   = mobility * boundary energy (3D geometric factor 1)
  law of motion: dR/dt = k (1/Rc - 1/R)
  s   relative coarsening rate of the matrix: d ln(Rc)/dt = s k / Rc^2
  x   = ln(Rc / initial Rc)
Claims: s = 1/4, du/dx = -(u-2)^2/u, and its integrated form.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

nm = constants.nano


def log_growth_needed(u_start, u_end):
    """ln of the matrix growth factor that takes u_start > 2 down to u_end > 2."""
    a, b = u_start - 2, u_end - 2
    return np.log(a / b) + 2 / b - 2 / a


def relative_radius(u_start, growth):
    """Relative radius after Rc has grown by the given factor."""
    if growth == 1:
        return u_start
    return brentq(lambda u: log_growth_needed(u_start, u) - np.log(growth),
                  2 + 1e-4, u_start, xtol=1e-13)


def log_lifetime(u):
    """ln of the matrix growth factor at which a grain with u < 2 vanishes."""
    return 2 / (2 - u) - 1 - np.log(2 / (2 - u))


def hillert_density(u):
    y = 2 - u
    return 3 * u * (2 * np.e)**3 / y**5 * np.exp(-6 / y)


def run_population(extra_weight, u_start, growth, classes=3000):
    """Evolve a weighted population (k = 1); Rc follows from volume conservation.
    The last class is the oversized grain, with its own weight."""
    edges = np.linspace(0, 9, classes + 1)
    weights = np.exp(-3 * edges[:-1]) - np.exp(-3 * edges[1:])
    u_grid = np.linspace(0, 1.9, 200001)
    radii = np.interp(0.5 * (edges[1:] + edges[:-1]), log_lifetime(u_grid), u_grid)
    weights = np.append(weights, extra_weight)
    square = np.append(radii, u_start)**2

    def critical(q):
        r = np.sqrt(np.maximum(q, 0))
        return np.sum(weights * r**2) / np.sum(weights * r)

    def rate(q):
        return 2 * (np.sqrt(np.maximum(q, 0)) / critical(q) - 1)

    t, times, rc_list, big = 0.0, [], [], []
    while True:
        rc = critical(square)
        times.append(t)
        rc_list.append(rc)
        big.append(np.sqrt(square[-1]))
        if rc > growth * 1.01:
            break
        dt = 0.01 * rc**2
        a = rate(square)
        b = rate(square + dt * a / 2)
        c = rate(square + dt * b / 2)
        d = rate(square + dt * c)
        square = square + dt * (a + 2 * b + 2 * c + d) / 6
        t += dt
    return np.array(times), np.array(rc_list), np.array(big)


# ---------- example inputs (rough typical values for a plated Cu film) ----------
sigma = 0.6            # boundary energy, J/m^2
mobility = 2e-17       # effective boundary mobility, m^4/(J s)
thickness = 1000.0     # film thickness, nm
rc0, r0, rc_end = 20.0, 100.0, 100.0   # nm
k = mobility * sigma / nm**2           # nm^2/s
u0, growth = r0 / rc0, rc_end / rc0

# ---------- steady distribution: normalization, moments, cumulative form ----------
moments = [quad(lambda u: u**n * hillert_density(u), 0, 2, epsabs=1e-11)[0]
           for n in range(4)]
assert abs(moments[0] - 1) < 1e-7
assert abs(moments[2] / moments[1] - 1) < 1e-7
assert abs(moments[1] - 8 / 9) < 1e-7
above = quad(hillert_density, 1.2, 2, epsabs=1e-12)[0]
assert abs(above - np.exp(-3 * log_lifetime(1.2))) < 1e-8

# ---------- population with self-consistent Rc ----------
t_pop, rc_pop, big_pop = run_population(0.0, u0, growth)
s_pop = (rc_pop[-1]**2 - rc_pop[0]**2) / (2 * t_pop[-1])
late = np.searchsorted(rc_pop, 3.0)
s_late = (rc_pop[-1]**2 - rc_pop[late]**2) / (2 * (t_pop[-1] - t_pop[late]))
assert abs(s_pop / 0.25 - 1) < 0.01 and abs(s_late / 0.25 - 1) < 0.01
u_pop = big_pop / rc_pop
assert np.all(np.diff(u_pop) < 0) and np.all(np.diff(big_pop) > 0)
u_end = relative_radius(u0, growth)
u_end_pop = np.interp(np.log(growth), np.log(rc_pop), u_pop)
assert abs(u_end_pop / u_end - 1) < 5e-3

# relative growth rate of any grain never exceeds the measured rate of Rc
u_scan = np.linspace(0.5, 50, 99001)
scaled_rate = (u_scan - 1) / u_scan**2
assert abs(u_scan[np.argmax(scaled_rate)] - 2) < 1e-3
assert abs(scaled_rate.max() / s_pop - 1) < 0.01

# ---------- direct integration in time against the integrated form ----------
def rc_of_time(t):
    return np.sqrt(rc0**2 + k * t / 2)

t_end = 2 * (rc_end**2 - rc0**2) / k
path = solve_ivp(lambda t, r: k * (1 / rc_of_time(t) - 1 / r), (0, t_end), [r0],
                 rtol=1e-10, atol=1e-9, dense_output=True)
table = []
for rc in (20.0, 40.0, 60.0, 80.0, 100.0):
    t = 2 * (rc**2 - rc0**2) / k
    r = path.sol(t)[0]
    assert abs(r / rc - relative_radius(u0, rc / rc0)) < 1e-6
    table.append((t, rc, r, r / rc))
r_end = table[-1][2]

# a grain below 2 vanishes at the predicted matrix growth
def vanished(t, q):
    return q[0]
vanished.terminal = True
small = solve_ivp(lambda t, q: 2 * k * (np.sqrt(np.maximum(q, 0)) / rc_of_time(t) - 1),
                  (0, 1e5), [(1.5 * rc0)**2], events=vanished, rtol=1e-9, atol=1e-7)
growth_vanish = rc_of_time(small.t_events[0][0]) / rc0
assert abs(growth_vanish / np.exp(log_lifetime(1.5)) - 1) < 1e-4

# ---------- other values of s ----------
def settle(s, u_start, x_end=80):
    sol = solve_ivp(lambda x, u: (u - 1) / (s * u) - u, (0, x_end), [u_start],
                    rtol=1e-10, atol=1e-11)
    return sol.y[0, -1]

s_low = 0.24
lower_root = (1 - np.sqrt(1 - 4 * s_low)) / (2 * s_low)
upper_root = (1 + np.sqrt(1 - 4 * s_low)) / (2 * s_low)
assert abs(settle(s_low, lower_root + 0.05) - upper_root) < 1e-6
assert abs(settle(s_low, 5.0) - upper_root) < 1e-6
# steady tail: (number above u) * u^3 levels off, so the volume integral diverges
tail_ratio = {}
for s in (0.25, 0.26):
    dx = quad(lambda y: s * np.exp(2 * y) / (s * np.exp(2 * y) - np.exp(y) + 1),
              np.log(1e4), np.log(1e5))[0]
    tail_ratio[s] = 1e3 * np.exp(-3 * dx)
    assert abs(tail_ratio[s] - 1) < 5e-3

# ---------- mobility advantage m ----------
plateau = {}
for m in (1.2, 2.0):
    plateau[m] = settle(1 / (4 * m), u0)
    assert abs(plateau[m] - (2 * m + 2 * np.sqrt(m * (m - 1)))) < 1e-6
def holding_advantage(u):
    return u**2 / (4 * (u - 1))
for factor, sign in ((0.99, -1), (1.01, 1)):
    m = factor * holding_advantage(u0)
    assert sign * (settle(1 / (4 * m), u0, 0.01) - u0) > 0

# ---------- frozen matrix: Rc stays at its initial value ----------
def spans_film(t, r):
    return 2 * r[0] - thickness
spans_film.terminal = True
frozen = solve_ivp(lambda t, r: k * (1 / rc0 - 1 / r), (0, 1e5), [r0],
                   events=spans_film, rtol=1e-10, atol=1e-9)
t_span = frozen.t_events[0][0]
r_span = thickness / 2
t_formula = rc0 / k * (r_span - r0 + rc0 * np.log((r_span - rc0) / (r0 - rc0)))
assert abs(t_span / t_formula - 1) < 1e-6
r_same_time = path.sol(t_span)[0]

# ---------- own volume of the oversized grain ----------
share = 0.01
grains_per_big = (r_end / rc0)**3 / (share * moments[3])
_, rc_w, big_w = run_population(1 / grains_per_big, u0, growth)
u_end_weighted = np.interp(np.log(growth), np.log(rc_w), big_w / rc_w)
assert abs(u_end_weighted / u_end - 1) < 0.03

# ---------- neglected pressures, MPa (rough inputs) ----------
def capillary(rc, r):
    return sigma * (1 / rc - 1 / r) / nm / 1e6
surface_difference = 0.1                 # J/m^2
strain = 1e-3                            # biaxial film strain
c11, c12, c44 = 168e3, 121e3, 75e3       # Cu elastic constants, MPa
biaxial_100 = c11 + c12 - 2 * c12**2 / c11
biaxial_111 = 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)
p_surface = 2 * surface_difference / (thickness * nm) / 1e6
p_strain = (biaxial_111 - biaxial_100) * strain**2
particle_fraction, particle_radius = 1e-3, 10.0    # -, nm
p_drag = 1.5 * particle_fraction * sigma / (particle_radius * nm) / 1e6
p_end = capillary(rc_end, r_end)
effective_advantage = 1 + (p_surface + p_strain) / p_end

# ---------- output ----------
print(f"boundary energy (rough) = {sigma} J/m^2")
print(f"effective mobility (rough) = {mobility:.1e} m^4/(J s)")
print(f"k = {k:.2f} nm^2/s; film thickness = {thickness:.0f} nm")
print(f"initial Rc = {rc0:.0f} nm, R = {r0:.0f} nm, u = {u0:.2f}")
print(f"initial dR/dt: oversized {k*(1/rc0-1/r0):.3f}, Rc {k/(4*rc0):.3f} nm/s")
print(f"initial relative rate: oversized {k*(1/rc0-1/r0)/r0:.5f} 1/s")
print(f"initial relative rate: Rc        {k/(4*rc0**2):.5f} 1/s")
print("time (s)   Rc (nm)   R (nm)   u")
for t, rc, r, u in table:
    print(f"{t:8.1f}  {rc:7.1f}  {r:7.1f}  {u:.3f}")
print(f"growth factors over the anneal: Rc {growth:.2f}, R {r_end/r0:.2f}")
print(f"population: s overall = {s_pop:.4f}, late = {s_late:.4f}")
print(f"population: final u of oversized grain = {u_end_pop:.3f}")
print(f"steady distribution: mean u = {moments[1]:.4f}, mean u^3 = {moments[3]:.4f}")
for target in (3.0, 2.5, 2.1):
    g = np.exp(log_growth_needed(u0, target))
    print(f"to reach u = {target}: Rc must grow by {g:.3g}, to {g*rc0:.3g} nm")
print(f"grain with u = 1.5 vanishes when Rc has grown by {growth_vanish:.3f}")
print(f"s = {s_low}: roots u = {lower_root:.3f} and {upper_root:.3f}")
print(f"tail u^3*N(>u), ratio 1e5 to 1e4: s=0.25 {tail_ratio[0.25]:.4f}, "
      f"s=0.26 {tail_ratio[0.26]:.4f}")
for m, value in plateau.items():
    print(f"mobility advantage {m}: u tends to {value:.3f}")
print(f"advantage that holds u = {u0:.2f}: {holding_advantage(u0):.3f}")
print(f"advantage that holds u = {u_end:.2f}: {holding_advantage(u_end):.3f}")
print(f"frozen matrix: grain diameter equals thickness at {t_span:.0f} s, "
      f"u = {r_span/rc0:.1f}")
print(f"growing matrix at that time: Rc = {rc_of_time(t_span):.1f} nm, "
      f"R = {r_same_time:.1f} nm, u = {r_same_time/rc_of_time(t_span):.3f}")
print(f"final diameter/thickness: 2Rc {2*rc_end/thickness:.2f}, "
      f"oversized {2*r_end/thickness:.2f}")
print(f"initial grains per oversized grain for {100*share:.0f}% final volume: "
      f"{grains_per_big:.2e}")
print(f"final u with that volume counted = {u_end_weighted:.3f}")
print(f"net capillary pressure: start {capillary(rc0, r0):.1f}, end {p_end:.2f} MPa")
print(f"rough inputs: surface-energy difference {surface_difference} J/m^2, "
      f"strain {strain:.0e}")
print(f"rough inputs: particle fraction {particle_fraction:.0e}, "
      f"radius {particle_radius:.0f} nm")
print(f"Cu biaxial moduli: (100) {biaxial_100/1e3:.0f}, (111) {biaxial_111/1e3:.0f} GPa")
print(f"surface-energy pressure = {p_surface:.3f} MPa")
print(f"strain-energy pressure = {p_strain:.3f} MPa")
print(f"particle drag pressure = {p_drag:.3f} MPa")
print(f"strain + surface (as if the grain spanned the film) at the end: like an advantage of {effective_advantage:.3f}")
print("all assertions hold")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 103, in <module>
    assert np.all(np.diff(u_pop) < 0) and np.all(np.diff(big_pop) > 0)
AssertionError
```

Diagnosis: The failed test asks that the oversized grain's relative radius fall at every single time step. The fault lies in the program: with only 3000 size classes, classes vanish one by one and make the computed critical radius jitter by an estimated 0.04%, as much as the true fall of u per step late in the run (also about 0.04%). The population now has 30000 classes, which should cut the jitter about thirtyfold, since it scales as class width to the power 3/2. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -42,7 +42,10 @@
 
 
-def run_population(extra_weight, u_start, growth, classes=3000):
+def run_population(extra_weight, u_start, growth, classes=30000):
     """Evolve a weighted population (k = 1); Rc follows from volume conservation.
-    The last class is the oversized grain, with its own weight."""
+    The last class is the oversized grain, with its own weight.
+    Classes vanish one by one, which makes Rc jitter in proportion to the class
+    width to the power 3/2; the classes are fine enough to keep this jitter far
+    below the change of u in one time step."""
     edges = np.linspace(0, 9, classes + 1)
     weights = np.exp(-3 * edges[:-1]) - np.exp(-3 * edges[1:])
@@ -52,14 +55,13 @@
     square = np.append(radii, u_start)**2
 
-    def critical(q):
+    def critical_and_rate(q):
         r = np.sqrt(np.maximum(q, 0))
-        return np.sum(weights * r**2) / np.sum(weights * r)
-
-    def rate(q):
-        return 2 * (np.sqrt(np.maximum(q, 0)) / critical(q) - 1)
+        weighted = weights * r
+        rc = np.dot(weighted, r) / np.sum(weighted)
+        return rc, 2 * (r / rc - 1)
 
     t, times, rc_list, big = 0.0, [], [], []
     while True:
-        rc = critical(square)
+        rc, a = critical_and_rate(square)
         times.append(t)
         rc_list.append(rc)
@@ -68,8 +70,7 @@
             break
         dt = 0.01 * rc**2
-        a = rate(square)
-        b = rate(square + dt * a / 2)
-        c = rate(square + dt * b / 2)
-        d = rate(square + dt * c)
+        b = critical_and_rate(square + dt * a / 2)[1]
+        c = critical_and_rate(square + dt * b / 2)[1]
+        d = critical_and_rate(square + dt * c)[1]
         square = square + dt * (a + 2 * b + 2 * c + d) / 6
         t += dt
```

The mended program passes:

```
boundary energy (rough) = 0.6 J/m^2
effective mobility (rough) = 2.0e-17 m^4/(J s)
k = 12.00 nm^2/s; film thickness = 1000 nm
initial Rc = 20 nm, R = 100 nm, u = 5.00
initial dR/dt: oversized 0.480, Rc 0.150 nm/s
initial relative rate: oversized 0.00480 1/s
initial relative rate: Rc        0.00750 1/s
time (s)   Rc (nm)   R (nm)   u
     0.0     20.0    100.0  5.000
   200.0     40.0    161.9  4.046
   533.3     60.0    221.0  3.684
  1000.0     80.0    278.7  3.483
  1600.0    100.0    335.2  3.352
growth factors over the anneal: Rc 5.00, R 3.35
population: s overall = 0.2500, late = 0.2500
population: final u of oversized grain = 3.352
steady distribution: mean u = 0.8889, mean u^3 = 0.9567
to reach u = 3.0: Rc must grow by 11.4, to 228 nm
to reach u = 2.5: Rc must grow by 168, to 3.36e+03 nm
to reach u = 2.1: Rc must grow by 7.47e+09, to 1.49e+11 nm
grain with u = 1.5 vanishes when Rc has grown by 5.021
s = 0.24: roots u = 1.667 and 2.500
tail u^3*N(>u), ratio 1e5 to 1e4: s=0.25 0.9989, s=0.26 0.9990
mobility advantage 1.2: u tends to 3.380
mobility advantage 2.0: u tends to 6.828
advantage that holds u = 5.00: 1.562
advantage that holds u = 3.35: 1.194
frozen matrix: grain diameter equals thickness at 726 s, u = 25.0
growing matrix at that time: Rc = 69.0 nm, R = 247.1 nm, u = 3.582
final diameter/thickness: 2Rc 0.20, oversized 0.67
initial grains per oversized grain for 1% final volume: 4.92e+05
final u with that volume counted = 3.348
net capillary pressure: start 24.0, end 4.21 MPa
rough inputs: surface-energy difference 0.1 J/m^2, strain 1e-03
rough inputs: particle fraction 1e-03, radius 10 nm
Cu biaxial moduli: (100) 115, (111) 260 GPa
surface-energy pressure = 0.200 MPa
strain-energy pressure = 0.145 MPa
particle drag pressure = 0.090 MPa
strain + surface (as if the grain spanned the film) at the end: like an advantage of 1.082
all assertions hold
```
